# Passivity bounds on longitudinal and transverse damping in a single-mode dielectric function: test program

```python
"""
Result under test: the single-mode factorized dielectric function
    eps(w) = einf (wL^2 - w^2 - i gL w) / (wT^2 - w^2 - i gT w)
with time factor exp(-i w t) and gT > 0 is passive at all real frequencies
if and only if 1 <= gL/gT <= wL^2/wT^2.
wT, wL: transverse and longitudinal angular frequencies; gT, gL: dampings;
einf: permittivity above the lattice mode. Frequencies are held as
wavenumbers in cm^-1 (angular frequency divided by 2 pi c).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

EINF, WT, WL, GT, GL = 5.0, 250.0, 560.0, 20.0, 40.0
GL_HIGH, GL_LOW = 120.0, 15.0          # two forbidden choices
TO_RAD = 2 * np.pi * const.c * 100     # cm^-1 to rad/s


def eps(w, gl=GL, gt=GT, wl=WL, wt=WT):
    return EINF * (wl**2 - w**2 - 1j*gl*w) / (wt**2 - w**2 - 1j*gt*w)


def loss(w, gl=GL, gt=GT, wl=WL, wt=WT):
    return np.imag(eps(w, gl, gt, wl, wt))


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Theorem against a brute-force scan of the complex function.
rng = np.random.default_rng(4)
scan = np.logspace(-3, 3, 3001)
count = {True: 0, False: 0}
for _ in range(1500):
    wl = rng.uniform(0.6, 3.0)
    gt = rng.uniform(0.02, 0.8)
    gl = gt * rng.uniform(0.2, 8.0)
    ratio = gl / gt
    if abs(ratio - 1) < 0.02 or abs(ratio / wl**2 - 1) < 0.02:
        continue                      # generous margin around the edges
    predicted = bool(1 <= ratio <= wl**2)
    observed = bool(np.all(loss(scan, gl, gt, wl, 1.0) >= 0))
    assert predicted == observed
    count[predicted] += 1
assert min(count.values()) > 100

# Closed form of the loss.
w_test = np.array([3.0, 110.0, 250.0, 430.0, 900.0, 4000.0])
A, B = GT*WL**2 - GL*WT**2, GL - GT
closed = EINF*w_test*(A + B*w_test**2)/((WT**2-w_test**2)**2+(GT*w_test)**2)
assert np.allclose(closed, loss(w_test), rtol=1e-10)

# Work from the equation of motion, against the spectral work integral.
tau = 0.1                              # pulse width in units of 1/cm^-1


def pulse_work(w0, gl):
    def motion(t, y):
        env = np.exp(-t**2 / (2*tau**2))
        field = env * np.cos(w0*t)
        slope = -t/tau**2*field - w0*env*np.sin(w0*t)
        drive = EINF*((WL**2 - WT**2)*field + (gl - GT)*slope)
        return [y[1], drive - GT*y[1] - WT**2*y[0], field*y[1]]
    sol = solve_ivp(motion, (-8*tau, 8*tau), [0, 0, 0], method="DOP853",
                    rtol=1e-10, atol=1e-11)
    assert sol.success

    def integrand(w):
        amp = tau*np.sqrt(2*np.pi)/2*(np.exp(-(tau*(w-w0))**2/2)
                                      + np.exp(-(tau*(w+w0))**2/2))
        return w*loss(w, gl)*amp**2/np.pi
    spectral = quad(integrand, max(0, w0-80), w0+80, points=[w0],
                    epsabs=1e-12, epsrel=1e-10, limit=300)[0]
    assert close(sol.y[2, -1], spectral, 1e-4)
    return sol.y[2, -1], sol.y[2].min()


work_ok, running_min = pulse_work(60.0, GL)
work_high, _ = pulse_work(60.0, GL_HIGH)
work_low, _ = pulse_work(1200.0, GL_LOW)
assert work_ok > 0 and running_min > -1e-7
assert work_high < 0 and work_low < 0

# Sign changes of the forbidden cases: root search against closed form.
cross_high = brentq(lambda w: loss(w, GL_HIGH), 1, 240)
cross_low = brentq(lambda w: loss(w, GL_LOW), 600, 5000)
for root, gl in ((cross_high, GL_HIGH), (cross_low, GL_LOW)):
    assert close(root, np.sqrt((gl*WT**2 - GT*WL**2)/(gl - GT)), 1e-8)
assert loss(cross_high/2, GL_HIGH) < 0 < loss(cross_high*1.2, GL_HIGH)
assert loss(cross_low*2, GL_LOW) < 0 < loss(cross_low*0.8, GL_LOW)
grid_h = np.linspace(0.1, cross_high, 20001)
grid_l = np.linspace(cross_low, 20*cross_low, 100001)
ih, il = np.argmin(loss(grid_h, GL_HIGH)), np.argmin(loss(grid_l, GL_LOW))

# Ends of the spectrum and the two equality cases.
freq = 1e9
w_ghz = 2*np.pi*freq / TO_RAD
e_ghz = eps(w_ghz)
tan_delta = e_ghz.imag / e_ghz.real
assert close(tan_delta, w_ghz*(GT/WT**2 - GL/WL**2), 1e-5)
w_far = 1e6
sigma_far = const.epsilon_0 * w_far*TO_RAD * loss(w_far)
sigma_inf = const.epsilon_0 * EINF * (GL - GT) * TO_RAD
assert close(sigma_far, sigma_inf, 1e-5)
gl_max = GT*WL**2/WT**2
assert close(loss(2.0, gl_max)/loss(1.0, gl_max), 8, 1e-3)
assert close(loss(2e4, GT)/loss(1e4, GT), 1/8, 1e-2)

# Peaks that read one damping each.
peak_t, peak_l = loss(WT), -np.imag(1/eps(WL))
assert close(peak_t, EINF*(WL**2-WT**2)/(GT*WT), 1e-10)
assert close(peak_l, (WL**2-WT**2)/(EINF*GL*WL), 1e-10)

# Undamped limit: spectral area of the pole, for both orders of wL and wT.
for wl in (WL, 200.0):
    area = quad(lambda w: loss(w, 0.1, 0.1, wl), 0, 2000,
                points=[240, 249, 249.9, 250, 250.1, 251, 260], limit=500)[0]
    assert close(area, np.pi/2*EINF*(wl**2-WT**2)/WT, 2e-3)

# Bounds when the form is trusted only in a finite band.
w_min, w_max = 50.0, 1500.0
low_b = (w_max**2-WL**2)/(w_max**2-WT**2)
high_b = (WL**2-w_min**2)/(WT**2-w_min**2)
band = np.linspace(w_min, w_max, 20001)
for ratio, passive in ((low_b*1.001, True), (low_b*0.999, False),
                       (high_b*0.999, True), (high_b*1.001, False)):
    assert bool(np.all(loss(band, ratio*GT) >= 0)) == passive

# Two modes: passive product containing a factor that alone is not passive.
# Each entry: wT, gT, wL, gL in cm^-1; polynomials use units of 100 cm^-1.
modes = [(250., 20., 350., 18.), (400., 25., 640., 45.)]
poly = np.array([1.0 + 0j])
for wt, gt, wl, gl in modes:
    poly = np.convolve(poly, [(wl/100)**2, -1j*gl/100, -1])
    poly = np.convolve(poly, [(wt/100)**2, 1j*gt/100, -1])
in_x = poly.imag[1::2]                # loss numerator / w, powers of w^2
roots = np.roots(np.trim_zeros(in_x[::-1], "f"))
assert not any(abs(r.imag) < 1e-9 and r.real > 0 for r in roots)
assert np.polyval(in_x[::-1], 1.0) > 0
wt, gt, wl, gl = modes[0]
assert loss(5000.0, gl, gt, wl, wt) < 0
eps_two = EINF*np.prod([(m[2]/m[0])**2 for m in modes])

# Dissipated power at the probe field, checked by a cycle average.
thickness, field = 10e-9, 1e7         # m, V/m
power = 0.5*2*np.pi*freq*const.epsilon_0*e_ghz.imag*field**2
phase = np.arange(256)*2*np.pi/256
d_rate = np.real(-1j*2*np.pi*freq*const.epsilon_0*e_ghz*field
                 * np.exp(-1j*phase))
assert close(np.mean(field*np.cos(phase)*d_rate), power, 1e-6)

# Sizes of neglected effects; the inputs are rough.
leak_j, leak_field = 1e-3, 1e8        # A/m^2 at V/m
sigma_leak = leak_j/leak_field
f_leak = brentq(lambda f: const.epsilon_0*2*np.pi*f
                * loss(2*np.pi*f/TO_RAD) - sigma_leak, 1e3, 1e9)
tan_extra = 0.01
gap_ev = 5.5
photon_ev = const.h*const.c*w_max*100/const.e
dispersion = (EINF-1)/EINF*(1/(1-(photon_ev/gap_ev)**2) - 1)
p_rem = 0.20                         # C/m^2
chi_ion = EINF*(WL**2/WT**2 - 1)
a = 1/(2*const.epsilon_0*chi_ion)    # double-well energy coefficients
b = a/p_rem**2
p_now = brentq(lambda p: -a*p + b*p**3 - field, p_rem, 2*p_rem)
stiffening = (-a + 3*b*p_now**2)/(2*a) - 1


def decay_factor(w, temp):           # 1 + 2 n(w/2), symmetric decay
    x = const.h*const.c*100*w/2/(const.k*temp)
    return 1 + 2/np.expm1(x)


def damping(g, w, temp):
    return g*decay_factor(w, temp)/decay_factor(w, 300.0)


hot = damping(GT, WT, 358.0), damping(GL, WL, 358.0)
cold = damping(GT, WT, 4.0), damping(GL, WL, 4.0)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("eps_inf (rough input)", EINF)
show("omega_T (rough input)", WT, "cm^-1")
show("omega_L (rough input)", WL, "cm^-1")
show("gamma_T (rough input)", GT, "cm^-1")
show("gamma_L (rough input)", GL, "cm^-1")
show("static permittivity", eps(0.0).real)
show("damping ratio gamma_L/gamma_T", GL/GT)
show("largest allowed ratio", WL**2/WT**2)
show("largest allowed gamma_L", gl_max, "cm^-1")
print("random cases passive, not passive:", count[True], count[False])
show("Im eps at omega_T", peak_t)
show("-Im(1/eps) at omega_L", peak_l)
show("high-frequency conductivity plateau", sigma_inf/100, "S/cm")
show("lattice loss tangent at 1 GHz", tan_delta, "", ".3e")
show("film thickness", thickness*1e9, "nm")
show("probe field amplitude", field/1e8, "MV/cm")
show("probe voltage amplitude", field*thickness, "V")
show("lattice power density at 1 GHz", power/1e6, "W/cm^3")
show("too large gamma_L", GL_HIGH, "cm^-1")
show("  gain below", cross_high, "cm^-1")
show("  lowest Im eps", loss(grid_h[ih], GL_HIGH))
show("  at frequency", grid_h[ih], "cm^-1")
show("too small gamma_L", GL_LOW, "cm^-1")
show("  gain above", cross_low, "cm^-1")
show("  lowest Im eps", loss(grid_l[il], GL_LOW), "", ".3e")
show("  at frequency", grid_l[il], "cm^-1")
print("pulse work / (eps0 x peak field squared), dimensionless:")
show("  allowed, centre 60 cm^-1", work_ok)
show("  gamma_L too large, centre 60 cm^-1", work_high)
show("  gamma_L too small, centre 1200 cm^-1", work_low)
print(f"trusted band: {w_min:.0f} to {w_max:.0f} cm^-1")
print(f"ratio bounds in this band: {low_b:.4f} to {high_b:.4f}")
for i, m in enumerate(modes, 1):
    print(f"two-mode case, mode {i}: wT {m[0]:.0f}, gT {m[1]:.0f}, "
          f"wL {m[2]:.0f}, gL {m[3]:.0f} cm^-1")
show("two-mode static permittivity", eps_two)
show("leakage at 1 MV/cm (rough input)", leak_j/1e4, "A/cm^2")
show("leakage equals lattice loss at", f_leak/1e6, "MHz")
show("domain and defect loss tangent (rough input)", tan_extra)
show("its ratio to lattice loss at 1 GHz", tan_extra/tan_delta)
show("band gap (rough input)", gap_ev, "eV")
show("relative eps_inf change at band top", 100*dispersion, "%", ".2g")
show("remanent polarization (rough input)", p_rem*100, "uC/cm^2")
show("stiffness change at probe field", 100*stiffening, "%", ".2g")
print(f"358 K: gamma_T {hot[0]:.2f}, gamma_L {hot[1]:.2f} cm^-1, "
      f"ratio {hot[1]/hot[0]:.3f}")
print(f"4 K: gamma_T {cold[0]:.2f}, gamma_L {cold[1]:.2f} cm^-1, "
      f"ratio {cold[1]/cold[0]:.3f}")
assert 1 < hot[1]/hot[0] < WL**2/WT**2
assert 1 < cold[1]/cold[0] < WL**2/WT**2
print("tests ok")
```

Printed output:

```
eps_inf (rough input): 5
omega_T (rough input): 250 cm^-1
omega_L (rough input): 560 cm^-1
gamma_T (rough input): 20 cm^-1
gamma_L (rough input): 40 cm^-1
static permittivity: 25.09
damping ratio gamma_L/gamma_T: 2
largest allowed ratio: 5.018
largest allowed gamma_L: 100.4 cm^-1
random cases passive, not passive: 528 940
Im eps at omega_T: 251.1
-Im(1/eps) at omega_L: 2.242
high-frequency conductivity plateau: 1.668 S/cm
lattice loss tangent at 1 GHz: 6.419e-06
film thickness: 10 nm
probe field amplitude: 0.1 MV/cm
probe voltage amplitude: 0.1 V
lattice power density at 1 GHz: 448 W/cm^3
too large gamma_L: 120 cm^-1
  gain below: 110.8 cm^-1
  lowest Im eps: -0.07781
  at frequency: 70.2 cm^-1
too small gamma_L: 15 cm^-1
  gain above: 1033 cm^-1
  lowest Im eps: -9.700e-03
  at frequency: 1742 cm^-1
pulse work / (eps0 x peak field squared), dimensionless:
  allowed, centre 60 cm^-1: 1.81
  gamma_L too large, centre 60 cm^-1: -0.3953
  gamma_L too small, centre 1200 cm^-1: -0.6269
trusted band: 50 to 1500 cm^-1
ratio bounds in this band: 0.8852 to 5.1850
two-mode case, mode 1: wT 250, gT 20, wL 350, gL 18 cm^-1
two-mode case, mode 2: wT 400, gT 25, wL 640, gL 45 cm^-1
two-mode static permittivity: 25.09
leakage at 1 MV/cm (rough input): 1e-07 A/cm^2
leakage equals lattice loss at: 1.056 MHz
domain and defect loss tangent (rough input): 0.01
its ratio to lattice loss at 1 GHz: 1558
band gap (rough input): 5.5 eV
relative eps_inf change at band top: 0.092 %
remanent polarization (rough input): 20 uC/cm^2
stiffness change at probe field: 2.6 %
358 K: gamma_T 23.66, gamma_L 45.96 cm^-1, ratio 1.942
4 K: gamma_T 5.82, gamma_L 23.44 cm^-1, ratio 4.026
tests ok
```
